Dear colleague,

You have band energies of Bi2Te3 at a few k points and need a smooth band through them, because the thermopower depends on the curvature at the band edge. The star-function interpolation of Shankland, Koelling, Wood and Pickett supplies such a band. Below I derive it twice, compare the assumptions, and then work it through on the Bi2Te3 lattice.

## The problem and its answer

A star is a set of lattice vectors $\mathbf R$ that the point group turns into one another. Star $m$ has $n_m$ members and the star function

$$S_m(\mathbf k)=\frac1{n_m}\sum_{\mathbf R\in\text{star }m}e^{i\mathbf k\cdot\mathbf R}.$$

The first star is $\mathbf R=0$, so $S_1=1$. One band is written with $M$ stars,

$$E(\mathbf k)=\sum_{m=1}^{M}c_mS_m(\mathbf k),$$

and must pass through $N<M$ data, $E(\mathbf k_i)=E_i$. Many coefficient sets do this. We choose the one with the least roughness

$$\mathcal R=\sum_{m=2}^{M}\rho_m|c_m|^2,\qquad \rho_m=\rho(R_m)>0 .$$

The sum starts at $m=2$: a constant shift of the band costs nothing. With the abbreviation

$$D_{im}=S_m(\mathbf k_i)-S_m(\mathbf k_N),\qquad i=1,\dots,N-1,$$

I suppose that the $N-1$ rows $(D_{i2},\dots,D_{iM})$ are linearly independent. The answer is then

$$c_m=\frac1{\rho_m}\sum_{i=1}^{N-1}\lambda_iD_{im}^*\quad(m>1),\qquad c_1=E_N-\sum_{m>1}c_mS_m(\mathbf k_N),$$

$$\sum_{j=1}^{N-1}H_{ij}\lambda_j=E_i-E_N,\qquad H_{ij}=\sum_{m=2}^{M}\frac{D_{im}D_{jm}^*}{\rho_m}.$$

The star denotes complex conjugation. If the point group contains inversion, every $S_m$ is real, and real data give real $c_m$.

## First derivation: multipliers

Attach a complex multiplier $\mu_i$ to each of the $N$ data conditions and form the real function

$$\mathcal L=\sum_{m>1}\rho_m|c_m|^2+\sum_{i=1}^{N}\Big\{\mu_i^*\Big[E_i-\sum_{m\ge1}c_mS_m(\mathbf k_i)\Big]+\text{c.c.}\Big\}.$$

Varying the real and imaginary parts of $c_m$ independently is equivalent to treating $c_m$ and $c_m^*$ as independent variables. The derivative with respect to $c_m^*$ gives, for $m>1$,

$$\rho_mc_m=\sum_{i=1}^{N}\mu_iS_m^*(\mathbf k_i).$$

For $m=1$ there is no roughness term and $S_1=1$, so

$$\sum_{i=1}^{N}\mu_i=0,\qquad\text{hence}\qquad \mu_N=-\sum_{i=1}^{N-1}\mu_i .$$

Insert this $\mu_N$ into the equation for $m>1$:

$$\rho_mc_m=\sum_{i=1}^{N-1}\mu_i\big[S_m(\mathbf k_i)-S_m(\mathbf k_N)\big]^*=\sum_{i=1}^{N-1}\mu_iD_{im}^* .$$

This is the stated form of $c_m$, with $\lambda_i=\mu_i$ for $i<N$. The differences appear because the constant is free.

The multipliers follow from the data. Subtracting condition $N$ from condition $i$ removes $c_1$:

$$E_i-E_N=\sum_{m>1}c_mD_{im}=\sum_{j=1}^{N-1}\Big[\sum_{m>1}\frac{D_{im}D_{jm}^*}{\rho_m}\Big]\lambda_j=\sum_{j=1}^{N-1}H_{ij}\lambda_j .$$

This system has one solution, since for any nonzero vector $v$

$$\sum_{ij}v_i^*H_{ij}v_j=\sum_{m>1}\frac1{\rho_m}\Big|\sum_iv_i^*D_{im}\Big|^2>0$$

when the rows of $D$ are independent. Condition $N$ itself then gives $c_1$.

It remains to show that the stationary point is a minimum. The roughness is a convex function of the coefficients and the conditions are linear. A stationary point of a convex function under linear conditions is a global minimum, which completes this route.

All $N$ points entered $\mathcal L$ on the same footing. The choice of the reference point $\mathbf k_N$ therefore does not change the interpolated band.

## Second derivation: orthogonal projection

This route uses neither derivatives nor multipliers. First remove the constant: whatever $c_2,\dots,c_M$ are, the choice $c_1=E_N-\sum_{m>1}c_mS_m(\mathbf k_N)$ satisfies condition $N$ at no cost. What remains is a vector $c=(c_2,\dots,c_M)$ with $N-1$ conditions

$$\sum_{m>1}D_{im}c_m=E_i-E_N .$$

Measure such vectors with the inner product

$$\langle a,b\rangle=\sum_{m>1}\rho_ma_m^*b_m .$$

The roughness is now a squared length, $\mathcal R=\langle c,c\rangle$. Define for each $i<N$ a vector $g_i$ with components

$$(g_i)_m=\frac{D_{im}^*}{\rho_m}.$$

Then

$$\langle g_i,c\rangle=\sum_{m>1}\rho_m\frac{D_{im}}{\rho_m}c_m=\sum_{m>1}D_{im}c_m .$$

Each condition thus prescribes one inner product, $\langle g_i,c\rangle=E_i-E_N$.

Split any admissible $c$ into a part $g$ in the span of the $g_i$ and a part $h$ orthogonal to all of them. The conditions do not contain $h$, because $\langle g_i,h\rangle=0$. The theorem of Pythagoras gives

$$\mathcal R=\langle g,g\rangle+\langle h,h\rangle .$$

The part $h$ adds roughness without helping to meet any condition, so the minimum has $h=0$. Therefore $c=\sum_j\lambda_jg_j$, which in components is

$$c_m=\frac1{\rho_m}\sum_{j=1}^{N-1}\lambda_jD_{jm}^* .$$

The conditions become $\sum_j\langle g_i,g_j\rangle\lambda_j=E_i-E_N$, and

$$\langle g_i,g_j\rangle=\sum_{m>1}\rho_m\frac{D_{im}}{\rho_m}\frac{D_{jm}^*}{\rho_m}=H_{ij}.$$

So $H$ is the table of inner products of the $g_i$. It is invertible because the $g_i$ are linearly independent. The part $g$ is the same for every admissible $c$, so the minimiser is unique. With $e_i=E_i-E_N$ its roughness is

$$\mathcal R_{\min}=\sum_{ij}\lambda_i^*H_{ij}\lambda_j=\sum_{ij}e_i^*(H^{-1})_{ij}e_j .$$

## What each route assumes

Both routes use the following premises:

- the band is a linear combination of star functions, and the data are met without error;
- $\rho_m>0$ for $m>1$, while $c_1$ carries no weight;
- the rows of $D$ are linearly independent.

The multiplier route needs a differentiable roughness to obtain its equations, and a convex one to turn the stationary point into a minimum. It does not need a quadratic roughness until the equations are solved. For another differentiable convex penalty without $c_1$, the condition $\sum_i\mu_i=0$ survives, but $c_m$ need no longer be linear in the multipliers.

The projection route needs a roughness that is the square of a length derived from an inner product. In return it gives the minimum, its uniqueness and its value together. It also carries over to infinitely many stars if $\sum_{m>1}1/\rho_m$ converges. Since $|D_{im}|\le2$, every $g_i$ then has finite length, and by the Cauchy–Schwarz inequality the series for $E(\mathbf k)$ converges for every $c$ of finite roughness.

## A band edge on the Bi2Te3 lattice

The compiled lattice constants are $a$ = 4.386 Å and $c$ = 30.497 Å (listed by Xin Luo 2012), for hexagonal axes. The primitive vectors $\mathbf t_1,\mathbf t_2,\mathbf t_3$ have in-plane length $a/\sqrt3$, mutual in-plane angles of 120° and common height $c/3$. The point group of space group 166 permutes them, with or without a common change of sign, so inversion is included.

The band itself is a model. I set $E_\Gamma=0$ and assume that the valence band lies lower by $\Delta_Z$ = 0.4 eV, $\Delta_F$ = 1.2 eV and $\Delta_L$ = 1.1 eV at the points whose phases $(\mathbf k\cdot\mathbf t_1,\mathbf k\cdot\mathbf t_2,\mathbf k\cdot\mathbf t_3)$ are $(\pi,\pi,\pi)$, $(\pi,\pi,0)$ and $(\pi,0,0)$. The reference $\mathbf k_N$ is $\Gamma$. For the weight I choose

$$\rho(R)=\big(1-\tfrac34x^2\big)^2+\tfrac34x^6,\qquad x=R/a .$$

Six stars are kept: $\mathbf R=0$ and the five in the table, where $R_\parallel$ and $R_z$ are the parts of $\mathbf R$ across and along the trigonal axis.

| $m$ | member | $R_\parallel^2/a^2$ | $R_z$ | $\rho_m$ | $D_{Zm}$ | $D_{Fm}$ | $D_{Lm}$ | $c_m$ (meV) |
|---|---|---|---|---|---|---|---|---|
| 2 | $\mathbf t_1-\mathbf t_2$ | 1 | 0 | 0.812 | 0 | −4/3 | −4/3 | 687 |
| 3 | $\mathbf t_1+\mathbf t_2-2\mathbf t_3$ | 3 | 0 | 21.8 | 0 | −4/3 | −4/3 | 25.6 |
| 4 | $2(\mathbf t_1-\mathbf t_2)$ | 4 | 0 | 52.0 | 0 | 0 | 0 | 0 |
| 5 | $\mathbf t_1$ | 1/3 | $c/3$ | 150 | −2 | −4/3 | −2/3 | 188 |
| 6 | $\mathbf t_1+\mathbf t_2-\mathbf t_3$ | 4/3 | $c/3$ | 242 | −2 | 0 | −2 | 12.5 |

This case can be checked by hand. The three data conditions alone give

$$c_5=\tfrac38(\Delta_F+\Delta_Z-\Delta_L),\quad c_6=\tfrac12\Delta_Z-c_5,\quad c_2+c_3=\tfrac34\Delta_F-c_5 .$$

The weight decides the rest: $c_4=0$, because its column of $D$ vanishes, and $c_2/c_3=\rho_3/\rho_2$, because columns 2 and 3 are equal. No $c_m$ with $m>1$ is negative, and $S_m\le1=S_m(\Gamma)$, so the interpolated band has its maximum at $\Gamma$.

Near $\Gamma$, averaging $(\mathbf k\cdot\mathbf R)^2$ over a star gives $\tfrac12k_\parallel^2R_\parallel^2+k_z^2R_z^2$. Expanding $S_m$ to second order yields the hole masses

$$\frac{\hbar^2}{m_\parallel}=\frac12\sum_{m>1}c_mR_{\parallel m}^2,\qquad \frac{\hbar^2}{m_z}=\sum_{m>1}c_mR_{zm}^2 .$$

For the model band, $m_\parallel$ = 0.940 and $m_z$ = 0.369 electron masses.

For the thermopower I take this parabolic edge, two spin states per $\mathbf k$, holes of this band as the sole carriers, and the Boltzmann equation with an energy-independent relaxation time. Let $x$ now be the hole energy over $k_BT$, let $\eta=(E_\Gamma-\mu)/k_BT$ with chemical potential $\mu$, and let $f=1/(e^{x-\eta}+1)$. Squared velocity times density of states varies as $x^{3/2}$ in either direction, so the directional prefactor cancels:

$$S=\frac{k_B}{e}\,\frac{\int_0^\infty x^{3/2}(x-\eta)(-f')\,dx}{\int_0^\infty x^{3/2}(-f')\,dx}=\frac{k_B}{e}\left[\frac52\,\frac{F_{3/2}(\eta)}{F_{1/2}(\eta)}-\eta\right].$$

Here $e>0$ and $F_j(\eta)=\Gamma(j+1)^{-1}\int_0^\infty x^jf\,dx$. The hole density $p$ fixes $\eta$ through

$$p=2\left(\frac{m_dk_BT}{2\pi\hbar^2}\right)^{3/2}F_{1/2}(\eta),\qquad m_d=(m_\parallel^2m_z)^{1/3}.$$

At 300 K and a prescribed $p$ of 10¹⁹ cm⁻³ the model gives $\eta$ = −0.115 and $S$ = 0.252 mV/K.

Now replace the weight by $\rho=(R/a)^4$ and keep the same data. Then $c_2/c_3=9$, while $c_4$, $c_5$ and $c_6$ stay as they were. The in-plane mass becomes 0.848 electron masses, and at the same hole density the thermopower falls to 0.243 mV/K. Both bands pass through all four energies, so the difference comes from the weight alone.

The remedy is another energy from you. Midway between $\Gamma$ and $F$ one has $S_2=1/3$ and $S_3=-1/3$, so a fifth datum there distinguishes the two stars that your present four points cannot tell apart.

With best wishes,
Marta